**Bandwidth and bilayer number in Mo/Si and La/B4C mirrors**

The program tests that the relative bandwidth of a saturated mirror is proportional to the bilayer amplitude $|\kappa|$, while the number of bilayers needed is proportional to $1/|\kappa|$. The index is $n=1-\delta+i\beta$, $d$ is the period, $\Gamma$ the absorber fraction, and $y$ the amplitude absorption per bilayer divided by $|\kappa|$. Layer matrices and decaying Bloch waves supply reflectances that are compared with coupled-wave formulas. The assertions cover peak reflectances, widths, bilayer counts, interface grading, smooth dispersion, oblique incidence and numerical convergence. For the rough optical constants used, the saturated widths are 0.659 nm for Mo/Si and 0.061 nm for La/B4C, and 26 and 131 bilayers reach 90% of the saturated peaks. Further assertions show that five-bilayer stacks have nearly equal relative widths and that removing absorption hardly changes the saturated widths. Giving La/B4C the Mo/Si contrast brings its relative width and bilayer number to the Mo/Si values, while strong added absorption broadens its band and destroys its reflectance.

## Numerical check

```python
"""
Result under test: for saturated multilayer mirrors the relative bandwidth is
proportional to the bilayer reflection amplitude kappa, while the number of
bilayers needed is proportional to 1/kappa. A La/B4C mirror near 6.7 nm is
therefore narrower than a Mo/Si mirror at 13.5 nm, provided absorption is low.

Symbols: n = 1 - delta + i beta (time factor exp(-i omega t)); d = period;
GAMMA = absorber thickness / d; kappa = coupling per bilayer; y = amplitude
absorption per bilayer / |kappa|; FWHM = full width at half maximum.
Exact layer matrices and Bloch waves are compared with coupled-wave formulas.
Lengths are in nm. Optical constants are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erf

GAMMA = 0.4
SIGMA = 0.4          # rough interface width, nm
ANGLE = 6.0          # incidence angle for a size estimate, degrees
EDGE_EV = 188.0      # rough boron K edge, eV
HC = const.h * const.c / const.e * 1e9   # eV nm
NAMES = ("Mo/Si", "La/B4C")
INPUT = {
    "Mo/Si": dict(lam0=13.5, dA=0.076, bA=0.0064, dB=0.001, bB=0.0018,
                  practical=50),
    "La/B4C": dict(lam0=6.7, dA=0.014, bA=0.0013, dB=0.0, bB=0.0005,
                   practical=250),
}


def sharp_cell(n_abs, n_spacer, d):
    side = 0.5 * (1 - GAMMA) * d
    return [(n_spacer, side), (n_abs, GAMMA * d), (n_spacer, side)]


def graded_cell(n_abs, n_spacer, d, sigma, slices):
    z = (np.arange(slices) + 0.5) * d / slices - d / 2
    share = np.zeros(slices)
    for image in range(-2, 3):
        u = z - image * d
        share += 0.5 * (erf((u + GAMMA * d / 2) / (np.sqrt(2) * sigma))
                        - erf((u - GAMMA * d / 2) / (np.sqrt(2) * sigma)))
    return [(n_spacer + (n_abs - n_spacer) * f, d / slices) for f in share]


def period_matrix(lam, cell):
    """Carries (E, E'/(ik)) through one period."""
    total = np.zeros((len(lam), 2, 2), complex)
    total[:, 0, 0] = total[:, 1, 1] = 1
    for n, thickness in cell:
        phase = 2 * np.pi * n * thickness / lam
        layer = np.empty_like(total)
        layer[:, 0, 0] = layer[:, 1, 1] = np.cos(phase)
        layer[:, 0, 1] = 1j * np.sin(phase) / n
        layer[:, 1, 0] = 1j * np.sin(phase) * n
        total = layer @ total
    return total


def stack_reflectance(p, n_exit):
    top = n_exit * (p[:, 0, 0] + p[:, 0, 1]) - p[:, 1, 0] - p[:, 1, 1]
    low = p[:, 1, 0] - p[:, 1, 1] - n_exit * (p[:, 0, 0] - p[:, 0, 1])
    return abs(top / low) ** 2


def reflectance(lam, cell, count=None):
    """count=None means a semi-infinite mirror, from its decaying Bloch wave."""
    m = period_matrix(lam, cell)
    if count is not None:
        power = np.linalg.matrix_power(m, count)
        return stack_reflectance(power, cell[-1][0])
    half_trace = (m[:, 0, 0] + m[:, 1, 1]) / 2
    root = np.sqrt(half_trace ** 2 - 1)
    plus, minus = half_trace + root, half_trace - root
    decay = np.where(abs(plus) < abs(minus), plus, minus)
    field, slope = m[:, 0, 1], decay - m[:, 0, 0]
    return abs((field - slope) / (field + slope)) ** 2


def band(lam, refl):
    """Peak wavelength, peak reflectance and FWHM."""
    p = int(np.argmax(refl))
    half = refl[p] / 2
    lo = p - int(np.argmax(refl[p::-1] < half))
    hi = p + int(np.argmax(refl[p:] < half))
    assert lo < p < hi
    left = np.interp(half, [refl[lo], refl[lo + 1]], [lam[lo], lam[lo + 1]])
    right = np.interp(half, [refl[hi], refl[hi - 1]], [lam[hi], lam[hi - 1]])
    return lam[p], refl[p], right - left


def grid(center, span=0.12, points=8001):
    return center * np.linspace(1 - span, 1 + span, points)


def bilayers_needed(lam, cell, target):
    m = period_matrix(np.array([lam]), cell)
    power = m.copy()
    for count in range(1, 5000):
        if stack_reflectance(power, cell[-1][0])[0] >= target:
            return count
        power = m @ power
    raise RuntimeError("target reflectance not reached")


def coupled_wave(lam, n_abs, n_spacer, d, count=None):
    mean = GAMMA * n_abs ** 2 + (1 - GAMMA) * n_spacer ** 2
    kd2 = (2 * np.pi * d / lam) ** 2
    detuning = (kd2 * mean - np.pi ** 2) / (2 * np.pi)
    coupling = (kd2 * (n_abs ** 2 - n_spacer ** 2)
                * np.sin(np.pi * GAMMA) / (2 * np.pi ** 2))
    s = np.sqrt(coupling ** 2 - detuning ** 2 + 0j)
    t = 1.0 if count is None else np.tanh(s * count)
    return abs(1j * coupling * t / (s - 1j * detuning * t)) ** 2


def closed_width(kappa, y):
    """Relative FWHM of a semi-infinite mirror, phase of kappa neglected."""
    rho = np.sqrt(2) * (y + np.sqrt(1 + y * y))
    x = 0.5 * (rho + 1 / rho) * np.sqrt(1 - (2 * y / (rho - 1 / rho)) ** 2)
    return 2 * x * kappa / np.pi


res = {}
for name in NAMES:
    q = INPUT[name]
    lam0 = q["lam0"]
    lam = grid(lam0)
    nA = 1 - q["dA"] + 1j * q["bA"]
    nB = 1 - q["dB"] + 1j * q["bB"]
    r = res[name] = dict(q)

    # Maxwell scaling places the saturated peak at the wanted wavelength.
    trial = band(lam, reflectance(lam, sharp_cell(nA, nB, lam0 / 2)))
    d = lam0 / 2 * lam0 / trial[0]
    cell = sharp_cell(nA, nB, d)
    peak, top, width = band(lam, reflectance(lam, cell))
    mean = GAMMA * nA ** 2 + (1 - GAMMA) * nB ** 2
    kappa = abs((nA**2 - nB**2) * np.sin(np.pi * GAMMA) / (2 * mean))
    loss = np.pi * mean.imag / (2 * mean.real)
    y = loss / kappa
    r.update(energy=HC / lam0, d=d, r_int=abs((nA - nB) / (nA + nB)),
             kappa=kappa, loss=loss, y=y, top=top, width=width,
             rel=width / peak, n_abs=1 / (2 * loss))
    r["width_ev"] = HC / (peak - width / 2) - HC / (peak + width / 2)
    assert abs(kappa / (abs(nA - nB) * np.sin(np.pi * GAMMA)) - 1) < 0.05

    # Coupled waves and closed forms against exact optics.
    cw = band(lam, coupled_wave(lam, nA, nB, d))
    assert abs(cw[1] - top) < 0.02 and abs(cw[2] / width - 1) < 0.04
    r["closed_rel"] = closed_width(kappa, y)
    r["closed_top"] = (np.sqrt(1 + y * y) - y) ** 2
    assert abs(r["closed_rel"] / r["rel"] - 1) < 0.05
    assert abs(r["closed_top"] - top) < 0.03

    # Number of bilayers that contribute to the saturated peak.
    n90 = r["n90"] = bilayers_needed(peak, cell, 0.9 * top)
    one = np.array([peak])
    part = coupled_wave(one, nA, nB, d, n90) / coupled_wave(one, nA, nB, d)
    assert abs(part[0] - 0.9) < 0.03
    r["product"] = n90 * r["rel"]

    # Practical stack, thick-stack limit and wavelength mesh.
    made = band(lam, reflectance(lam, cell, q["practical"]))
    r["made_top"], r["made_width"] = made[1], made[2]
    thick = band(lam, reflectance(lam, cell, 8 * q["practical"]))
    r["thick_shift"] = abs(thick[2] - width)
    coarse = grid(lam0, points=4001)
    r["mesh_shift"] = abs(band(coarse, reflectance(coarse, cell))[2] - width)
    assert r["thick_shift"] < 2e-3 * width
    assert r["mesh_shift"] < 2e-3 * width

    # Equal small number of bilayers.
    wide = grid(lam0, span=0.4)
    five = band(wide, reflectance(wide, cell, 5))
    r["five_top"], r["five_rel"] = five[1], five[2] / five[0]

    # Absorption removed (a trace remains to select the decaying wave).
    cA, cB = nA.real + 1e-3j * nA.imag, nB.real + 1e-3j * nB.imag
    clear = sharp_cell(cA, cB, d)
    free = band(lam, reflectance(lam, clear))
    # The plateau is flat, so the Bragg wavelength is the reference here.
    bragg = 2 * d * np.sqrt(mean.real)
    r["free_rel"] = free[2] / bragg
    assert abs(r["free_rel"] / (3 * kappa / (np.sqrt(2) * np.pi)) - 1) < 0.04
    assert abs(r["free_rel"] / r["rel"] - 1) < 0.08
    n50 = r["n50"] = bilayers_needed(bragg, clear, 0.5)
    assert abs(n50 - np.arctanh(np.sqrt(0.5)) / kappa) < 1 + 0.03 * n50
    r50 = reflectance(np.array([bragg]), clear, n50)[0]
    assert abs(r50 - np.tanh(kappa * n50) ** 2) < 0.02
    r["product50"] = n50 * band(lam if n50 > 30 else wide, reflectance(
        lam if n50 > 30 else wide, clear, n50))[2] / bragg

    # Graded interfaces.
    soft = band(lam, reflectance(lam, graded_cell(nA, nB, d, SIGMA, 80)))
    rough = band(lam, reflectance(lam, graded_cell(nA, nB, d, SIGMA, 40)))
    factor = np.exp(-2 * (np.pi * SIGMA / d) ** 2)
    r.update(factor=factor, soft_top=soft[1], soft_width=soft[2],
             slice_shift=abs(soft[2] - rough[2]))
    soft_rel = closed_width(kappa * factor, y / factor)
    assert abs(soft_rel / (soft[2] / soft[0]) - 1) < 0.06
    assert r["slice_shift"] < 0.01 * soft[2]

    # Smooth dispersion, delta proportional to wavelength squared.
    scale = (lam / lam0) ** 2
    vA = 1 - q["dA"] * scale + 1j * q["bA"]
    vB = 1 - q["dB"] * scale + 1j * q["bB"]
    varied = band(lam, reflectance(lam, sharp_cell(vA, vB, d)))
    r["disp"] = 100 * (varied[2] / width - 1)
    dmean = GAMMA * q["dA"] + (1 - GAMMA) * q["dB"]
    expected = 1 / (1 + 2 * dmean / (1 - dmean))
    assert abs(varied[2] / width - expected) < 0.02

    # Oblique incidence, electric field perpendicular to incidence plane.
    c, s = np.cos(np.radians(ANGLE)), np.sin(np.radians(ANGLE))
    tilted = sharp_cell(np.sqrt(nA**2 - s*s) / c, np.sqrt(nB**2 - s*s) / c, d)
    oblique = band(lam, reflectance(lam / c, tilted))
    r["tilt"] = peak - oblique[0]
    assert abs(oblique[0] / peak - c) < 1e-3

mo, la = res["Mo/Si"], res["La/B4C"]
rel_ratio = mo["rel"] / la["rel"]
n_ratio = la["n90"] / mo["n90"]
k_ratio = mo["kappa"] / la["kappa"]
assert rel_ratio > 3 and n_ratio > 3
assert abs(rel_ratio / k_ratio - 1) < 0.10
assert abs(n_ratio / k_ratio - 1) < 0.10
assert abs(mo["product"] / la["product"] - 1) < 0.10
assert abs(mo["product50"] / la["product50"] - 1) < 0.08
# Weak reflection alone does not narrow an equally short stack.
assert abs(mo["five_rel"] / la["five_rel"] - 1) < 0.10
assert abs(la["five_rel"] / (0.886 / 5) - 1) < 0.06

# La/B4C controls: change only the absorber delta (which sets the contrast
# and also shifts the mean index), then only the mean absorption.
lam = grid(la["lam0"])
nB = 1 - la["dB"] + 1j * la["bB"]
strong_nA = 1 - (la["dB"] + mo["dA"] - mo["dB"]) + 1j * la["bA"]
strong_cell = sharp_cell(strong_nA, nB, la["d"])
strong = band(lam, reflectance(lam, strong_cell))
strong_rel = strong[2] / strong[0]
strong_n90 = bilayers_needed(strong[0], strong_cell, 0.9 * strong[1])
assert abs(strong_rel / mo["rel"] - 1) < 0.10
assert strong_n90 < 0.35 * la["n90"]
EXTRA = 0.008
dark_cell = sharp_cell(1 - la["dA"] + 1j * (la["bA"] + EXTRA),
                       nB + 1j * EXTRA, la["d"])
dark = band(lam, reflectance(lam, dark_cell))
dark_n90 = bilayers_needed(dark[0], dark_cell, 0.9 * dark[1])
assert dark[2] > 1.5 * la["width"] and dark[1] < 0.2
assert dark_n90 < 0.5 * la["n90"]


def show(label, key, unit="", form=".4f"):
    values = ", ".join(f"{name} {res[name][key]:{form}}" for name in NAMES)
    print(f"{label}: {values} {unit}".rstrip())


print(f"Absorber fraction of period: {GAMMA:.2f}")
show("Design wavelength", "lam0", "nm", ".1f")
show("Photon energy", "energy", "eV", ".2f")
show("Rough absorber delta", "dA")
show("Rough absorber beta", "bA")
show("Rough spacer delta", "dB")
show("Rough spacer beta", "bB")
show("Period", "d", "nm", ".3f")
show("Interface amplitude |r|", "r_int", "", ".5f")
show("Bilayer amplitude |kappa|", "kappa", "", ".5f")
show("Amplitude absorption per bilayer", "loss", "", ".5f")
show("Absorption ratio y", "y", "", ".3f")
show("Bilayers per 1/e intensity, absorption only", "n_abs", "", ".1f")
show("Saturated peak reflectance, exact optics", "top")
show("Saturated peak reflectance, closed form", "closed_top")
show("Saturated FWHM", "width", "nm")
show("Saturated relative FWHM, exact optics", "rel", "", ".5f")
show("Saturated relative FWHM, closed form", "closed_rel", "", ".5f")
show("Photon-energy width if band were centred on peak", "width_ev", "eV", ".3f")
show("Bilayers for 90% of saturated peak", "n90", "", "d")
show("That number times relative FWHM", "product", "", ".3f")
print(f"Ratio of |kappa|, Mo/Si over La/B4C: {k_ratio:.3f}")
print(f"Ratio of relative FWHM, Mo/Si over La/B4C: {rel_ratio:.3f}")
print(f"Ratio of bilayers needed, La/B4C over Mo/Si: {n_ratio:.3f}")
print(f"Ratio of FWHM in nm: {mo['width'] / la['width']:.3f}")
print(f"Ratio of eV widths if bands were centred on peaks: {mo['width_ev'] / la['width_ev']:.3f}")
show("Practical number of bilayers", "practical", "", "d")
show("Practical peak reflectance", "made_top")
show("Practical FWHM", "made_width", "nm")
show("Five bilayers, peak reflectance", "five_top", "", ".5f")
show("Five bilayers, relative FWHM", "five_rel")
show("No absorption, saturated relative FWHM", "free_rel", "", ".5f")
show("No absorption, bilayers for R=0.5", "n50", "", "d")
show("No absorption, R=0.5: N times relative FWHM", "product50", "", ".3f")
print(f"La/B4C with Mo/Si contrast, relative FWHM: {strong_rel:.5f}")
print(f"La/B4C with Mo/Si contrast, 90% bilayers: {strong_n90}")
print(f"Extra beta added to both La/B4C layers: {EXTRA:.4f}")
print(f"With extra beta, peak reflectance: {dark[1]:.4f}")
print(f"With extra beta, FWHM: {dark[2]:.4f} nm")
print(f"With extra beta, 90% bilayers: {dark_n90}")
print(f"Rough interface width sigma: {SIGMA:.2f} nm")
show("Grading factor on kappa", "factor")
show("Graded peak reflectance", "soft_top")
show("Graded FWHM", "soft_width", "nm")
show("FWHM change, delta as wavelength squared", "disp", "%", ".2f")
print(f"Incidence angle for size estimate: {ANGLE:.1f} degrees")
show("Peak shift to shorter wavelength at this angle", "tilt", "nm")
print(f"Rough boron K edge: {EDGE_EV:.0f} eV")
print(f"Distance of La/B4C peak from edge: {la['lam0']-HC/EDGE_EV:.3f} nm")
show("Wavelength-mesh shift of FWHM", "mesh_shift", "nm", ".2e")
show("Thick-stack shift of FWHM", "thick_shift", "nm", ".2e")
show("Interface-slicing shift of FWHM", "slice_shift", "nm", ".2e")
print("success")
```

Printed output:

```
Absorber fraction of period: 0.40
Design wavelength: Mo/Si 13.5, La/B4C 6.7 nm
Photon energy: Mo/Si 91.84, La/B4C 185.05 eV
Rough absorber delta: Mo/Si 0.0760, La/B4C 0.0140
Rough absorber beta: Mo/Si 0.0064, La/B4C 0.0013
Rough spacer delta: Mo/Si 0.0010, La/B4C 0.0000
Rough spacer beta: Mo/Si 0.0018, La/B4C 0.0005
Period: Mo/Si 6.898, La/B4C 3.365 nm
Interface amplitude |r|: Mo/Si 0.03907, La/B4C 0.00706
Bilayer amplitude |kappa|: Mo/Si 0.07307, La/B4C 0.01339
Amplitude absorption per bilayer: Mo/Si 0.01151, La/B4C 0.00258
Absorption ratio y: Mo/Si 0.157, La/B4C 0.193
Bilayers per 1/e intensity, absorption only: Mo/Si 43.4, La/B4C 193.7
Saturated peak reflectance, exact optics: Mo/Si 0.7441, La/B4C 0.6923
Saturated peak reflectance, closed form: Mo/Si 0.7308, La/B4C 0.6816
Saturated FWHM: Mo/Si 0.6586, La/B4C 0.0609 nm
Saturated relative FWHM, exact optics: Mo/Si 0.04879, La/B4C 0.00908
Saturated relative FWHM, closed form: Mo/Si 0.05012, La/B4C 0.00920
Photon-energy width if band were centred on peak: Mo/Si 4.483, La/B4C 1.681 eV
Bilayers for 90% of saturated peak: Mo/Si 26, La/B4C 131
That number times relative FWHM: Mo/Si 1.268, La/B4C 1.190
Ratio of |kappa|, Mo/Si over La/B4C: 5.456
Ratio of relative FWHM, Mo/Si over La/B4C: 5.370
Ratio of bilayers needed, La/B4C over Mo/Si: 5.038
Ratio of FWHM in nm: 10.820
Ratio of eV widths if bands were centred on peaks: 2.667
Practical number of bilayers: Mo/Si 50, La/B4C 250
Practical peak reflectance: Mo/Si 0.7414, La/B4C 0.6890
Practical FWHM: Mo/Si 0.6784, La/B4C 0.0628 nm
Five bilayers, peak reflectance: Mo/Si 0.10848, La/B4C 0.00433
Five bilayers, relative FWHM: Mo/Si 0.1883, La/B4C 0.1803
No absorption, saturated relative FWHM: Mo/Si 0.04907, La/B4C 0.00902
No absorption, bilayers for R=0.5: Mo/Si 13, La/B4C 66
No absorption, R=0.5: N times relative FWHM: Mo/Si 1.154, La/B4C 1.122
La/B4C with Mo/Si contrast, relative FWHM: 0.04905
La/B4C with Mo/Si contrast, 90% bilayers: 26
Extra beta added to both La/B4C layers: 0.0080
With extra beta, peak reflectance: 0.0499
With extra beta, FWHM: 0.1320 nm
With extra beta, 90% bilayers: 50
Rough interface width sigma: 0.40 nm
Grading factor on kappa: Mo/Si 0.9358, La/B4C 0.7565
Graded peak reflectance: Mo/Si 0.7264, La/B4C 0.6104
Graded FWHM: Mo/Si 0.6190, La/B4C 0.0464 nm
FWHM change, delta as wavelength squared: Mo/Si -7.15, La/B4C -1.37 %
Incidence angle for size estimate: 6.0 degrees
Peak shift to shorter wavelength at this angle: Mo/Si 0.0774, La/B4C 0.0370 nm
Rough boron K edge: 188 eV
Distance of La/B4C peak from edge: 0.105 nm
Wavelength-mesh shift of FWHM: Mo/Si 1.16e-06, La/B4C 1.23e-06 nm
Thick-stack shift of FWHM: Mo/Si 2.66e-07, La/B4C 1.78e-09 nm
Interface-slicing shift of FWHM: Mo/Si 4.65e-04, La/B4C 3.46e-05 nm
success
```
